\section*{Why correct bulk gaps do not fix confined subbands}

\section{A thin channel and a tempting inference}

A transistor channel 5 nm thick confines electrons between two barriers. The lowest conduction subband lies above the bulk band edge, and its position affects the threshold voltage. To calculate it, one may take a tight-binding model fitted to the bulk crystal and cut out a film. If the model reproduces the measured bulk gaps, it seems that the film levels should follow.

The belief has a sound part. The gap at $\Gamma$ fixes the energy from which confinement is counted, and gaps elsewhere in the zone anchor the band at distant points. In the simplest two-band picture the gap even fixes the mass, provided that the coupling between the bands is known. But a film level depends on how the energy rises between those points. Two models can agree at the anchors and differ on the way.

The argument can be made with a zincblende model whose bulk and film problems both have closed solutions. Each cation carries one $s$ orbital and each anion three $p$ orbitals, without spin. The $p$ energy is zero. Energies are in eV, $a$ is the cubic lattice constant, and $m_0$ is the free-electron mass.

\section{The bulk band}

The coupling between a cation $s$ orbital and the $p_i$ orbital of a neighbouring anion is $Vl_i$, where $\mathbf l$ is the unit vector from cation to anion. Each cation $s$ orbital also couples to its 12 nearest cations by $-w$, and its on-site energy is $E_g+12w$. Define
\begin{equation}
G(\mathbf k)=12-\sum_{\mathbf R}\cos(\mathbf k\cdot\mathbf R),
\end{equation}
where $\mathbf R$ runs over the 12 vectors $(\pm1,\pm1,0)a/2$ and their permutations. The $s$ part of the Hamiltonian is then
\begin{equation}
E_g+12w-w\sum_{\mathbf R}\cos(\mathbf k\cdot\mathbf R)=E_g+wG .
\end{equation}
Let $T$ be the matrix of $s$--$p$ couplings. The amplitudes obey
\begin{align}
Es&=(E_g+wG)s+Tp,\\
Ep&=T^\dagger s .
\end{align}
For $E\ne0$ the second line gives $p=T^\dagger s/E$, so the first needs only $TT^\dagger$. Its diagonal element is $4V^2$, one $V^2$ for each of four bonds. Two neighbouring cations share one anion, and their unit vectors towards it have scalar product $-1/3$. Therefore
\begin{equation}
TT^\dagger=4V^2-\frac{V^2}{3}\sum_{\mathbf R}\cos(\mathbf k\cdot\mathbf R)=PG,\qquad P=\frac{V^2}{3}.
\end{equation}
Inserting this and multiplying by $E$ gives
\begin{equation}
E^2-(E_g+wG)E-PG=0. \label{band}
\end{equation}
The conduction band is the root
\begin{equation}
E=\tfrac12\left[E_g+wG+\sqrt{(E_g+wG)^2+4PG}\right]. \label{root}
\end{equation}
The product of the roots is $-PG\le0$, so the other root is a valence band at or below zero. The two remaining $p$ combinations stay at zero. At $\Gamma$, $G=0$ and the gap is $E_g$.

\section{Gaps and mass are separate data}

For small $k$, $1-\cos x\simeq x^2/2$. Since $\sum_{\mathbf R}R_iR_j=2a^2\delta_{ij}$, this gives $G\simeq a^2k^2$. Write $E=E_g+\varepsilon$ in (\ref{band}):
\begin{equation}
\varepsilon(E_g+\varepsilon)=G(P+wE_g+w\varepsilon). \label{eps}
\end{equation}
To first order in $G$,
\begin{equation}
\varepsilon\simeq MG,\qquad M=w+\frac{P}{E_g},\qquad \frac{\hbar^2}{2m}=a^2M. \label{mass}
\end{equation}
If $w=0$ and $P$ is known, the gap does determine $m$. That is the case behind the belief. A fit to gaps, however, does not supply $P$ independently.

At the $X$ point, $(2\pi/a,0,0)$, eight cosines equal $-1$ and four equal $+1$. Hence $G=16$, and (\ref{band}) gives
\begin{equation}
E_X(E_X-E_g)=16(P+wE_X).
\end{equation}
From (\ref{mass}), $P=E_g(M-w)$. Substitution and solution for $w$ give
\begin{equation}
w=\frac{E_X(E_X-E_g)/16-E_gM}{E_X-E_g}. \label{w}
\end{equation}
For chosen $E_g$ and $E_X$, every $M$ yields a $w$ and a $P$; the model is admissible while $P>0$. Both gaps can therefore be right while the mass is wrong.

There is a limit to this freedom. At $L$ the cosines sum to zero, so $G=12$. Requiring a third energy $E_L$ as well would give a second linear equation for $P$ and $w$, and the mass would be fixed. This reflects the fact that the model has three parameters. A model with more parameters than fitted gaps has no such general guarantee.

The mass does not settle the matter either. Put $\varepsilon=MG+cG^2$ into (\ref{eps}). The terms of order $G^2$ give $E_gc+M^2=wM$, so $c=-M(M-w)/E_g$. With $M-w=P/E_g$,
\begin{equation}
\varepsilon=MG-\alpha(MG)^2+O(G^3),\qquad \alpha=\frac{P}{ME_g^2}. \label{alpha}
\end{equation}
At fixed $E_g$ and $M$, the parameter $P$ can still vary, with $w$ adjusted to compensate. Equal gaps at $\Gamma$ and equal masses thus allow different nonparabolicities.

\section{What the film selects}

Take a (001) film with $N$ cation planes, spaced by $a/2$, and an anion plane outside each end. Every cation then keeps its four anions. The elimination of $p$ proceeds as before, with $G$ replaced by a matrix $\hat G$ over the cation planes. The on-site energy at the surface is kept at its bulk value, so the same $\hat G$ multiplies $w$ and $P$.

Let $c_x=\cos(k_xa/2)$ and $c_y=\cos(k_ya/2)$. The four neighbours in the same plane contribute $4c_xc_y$ to the sum of cosines, and the four in each adjacent plane contribute $2(c_x+c_y)$. Thus
\begin{equation}
(\hat Gs)_j=(12-4c_xc_y)s_j-2(c_x+c_y)(s_{j+1}+s_{j-1}),
\end{equation}
with $s_0=s_{N+1}=0$. The solutions are $s_j=\sin(jq_n)$ with $q_n=n\pi/(N+1)$, because $s_{j+1}+s_{j-1}=2\cos q_n\,s_j$. The eigenvalue is
\begin{equation}
G_n=12-4c_xc_y-4(c_x+c_y)\cos q_n. \label{gn}
\end{equation}
This is the bulk $G$ at $k_z=2q_n/a$. With $L=(N+1)a/2$,
\begin{equation}
E_n(\mathbf k_\parallel)=E_{\rm bulk}(\mathbf k_\parallel,k_n),\qquad k_n=\frac{n\pi}{L}. \label{sample}
\end{equation}
For this termination the film samples the bulk band at known wavevectors. As a test, full film matrices with 5, 9 and 16 cation planes were diagonalized at three in-plane wavevectors. Their conduction levels agreed with separately diagonalized bulk matrices to about one part in $10^5$ or better.

Equation (\ref{sample}) shows where the belief fails. The gap at $\Gamma$ gives the energy at $k=0$, which the film does not sample when $\mathbf k_\parallel=0$. The gap at $X$ gives an energy far beyond the first few $k_n$. The subbands depend on the curve between them.

\section{Three models, two films}

The reference, model A, has rough InGaAs-like values $E_g=0.75$ eV, $m=0.043\,m_0$ and $a=0.587$ nm, with $w=0$. Model B has the same energies at $\Gamma$ and $X$, but $m=0.080\,m_0$. Model C has the gap at $\Gamma$ and the mass of A, but $E_X=3.00$ eV instead of 5.94 eV.

For B, (\ref{mass}) gives $M=0.0381/(0.080\times0.587^2)=1.382$ eV. Equation (\ref{w}) then gives
\begin{equation}
w=\frac{5.9426\times5.1926/16-0.75\times1.382}{5.1926}=0.172\ {\rm eV},
\end{equation}
and $P=0.75(1.382-0.172)=0.908$ eV$^2$. For A, $P=1.929$ eV$^2$. The mass has nearly doubled with both fitted gaps unchanged. The unfitted energy at $L$ has moved from 5.20 to 4.99 eV, or 4\% of its value in A.

With 16 cation planes, $L=4.99$ nm and $k_1=0.630$ nm$^{-1}$. At $\mathbf k_\parallel=0$, (\ref{gn}) becomes
\begin{equation}
G_1=8(1-\cos q_1)=16\sin^2(k_1a/4)=0.1362 .
\end{equation}
The first level of A above the bulk edge follows from (\ref{root}):
\begin{equation}
\varepsilon_1=\tfrac12\left[\sqrt{0.75^2+4(1.9286)(0.1362)}-0.75\right]=0.260\ {\rm eV}.
\end{equation}
The same calculation gives 0.159 eV for B and 0.242 eV for C.

With these hard walls, model B therefore places the first subband 101 meV too low relative to A. This is 39\% of the confinement energy in A and about four times the thermal energy at 300 K, 25.9 meV. Two correct gaps did not prevent it.

Model C is only 18 meV below A in the first subband, but 106 meV below it in the second: 0.606 eV against 0.712 eV. Its correct mass serves the lowest level fairly well and the next one less well.

In the thinner film, with 9 cation planes and $L=2.94$ nm, the first levels are 0.571, 0.381 and 0.500 eV for A, B and C. The error of C has grown to 72 meV. In the second subband C is 337 meV below A, almost as far as B, which is 344 meV below. At that level the correct mass has brought almost no advantage.

The part of the dispersion that matters here is wide in energy more than in wavevector. In model A, the first level of the thinner film samples a point one tenth of the way from $\Gamma$ to $X$, yet it lies more than half an electronvolt above the edge. That energy is comparable with $E_g$, and the band is far from parabolic. A parabola with the mass of A would put this level at 1.015 eV instead of 0.571 eV.

\section{Thick films and transport masses}

In a thick film $G_1\simeq a^2k_1^2$ is small, and (\ref{mass}) gives
\begin{equation}
\varepsilon_1\simeq\frac{\hbar^2\pi^2}{2mL^2}.
\end{equation}
For equal gaps, the ratio of confinement energies tends to the inverse ratio of masses. For B and A this is $0.043/0.080=0.5375$; the film matrices with 299 cation planes gave 0.5379. The absolute error of B vanishes as $L^{-2}$, but its relative error remains.

For C and A the terms linear in $G$ cancel. Equation (\ref{alpha}) leaves
\begin{equation}
\varepsilon_1^{C}-\varepsilon_1^{A}\simeq-(\alpha_C-\alpha_A)(Ma^2k_1^2)^2\propto L^{-4}.
\end{equation}
Here $\alpha_A=1.33$ eV$^{-1}$ and $\alpha_C=1.68$ eV$^{-1}$, so C lies lower. Doubling $L$ from 44 nm should reduce the difference by a factor near 16, and the film matrices gave 15.8. A correct mass is thus sufficient for the leading confinement energy in thick films with this termination. The expansion should not be used for the 5 nm film, where $\alpha MG_1$ is nearly one half in A.

Transport along the channel also needs the in-plane mass. For small $\mathbf k_\parallel$,
\begin{equation}
c_xc_y\simeq1-\frac{a^2k_\parallel^2}{8},\qquad c_x+c_y\simeq2-\frac{a^2k_\parallel^2}{8}.
\end{equation}
Equation (\ref{gn}) then changes by
\begin{equation}
\delta G=\frac{a^2k_\parallel^2}{2}(1+\cos q_n).
\end{equation}
Differentiating (\ref{band}) with respect to $G$ gives $(2E-E_g-wG)\,dE/dG=P+wE$. Since $\delta E=\hbar^2k_\parallel^2/(2m_\parallel)$,
\begin{equation}
\frac{\hbar^2}{2m_\parallel}=\frac{P+wE_n}{2E_n-E_g-wG_n}\,\frac{a^2}{2}(1+\cos q_n),
\end{equation}
where $E_n$ and $G_n$ are taken at $\mathbf k_\parallel=0$. In the 5 nm film the first-subband masses are 0.073, 0.110 and $0.084\,m_0$ for A, B and C. In the 3 nm film they are 0.111, 0.149 and $0.143\,m_0$. Models A and C have the same bulk mass, but in the thinner film their in-plane masses differ by more than a quarter of the value in A. These are values at the subband bottom. At the Fermi wavevector for $5\times10^{12}$ cm$^{-2}$ in one spin-degenerate subband, the velocity masses $\hbar^2k_\parallel/(dE/dk_\parallel)$ in the 5 nm film are larger: 0.091, 0.127 and $0.110\,m_0$.

\section{A correct bulk band is still not enough}

The allowed wavevectors came from the termination. Remove the two outer anion planes from model A, leaving its bulk parameters unchanged, and set $\mathbf k_\parallel=0$. An end cation now has two bonds, so its diagonal element of $TT^\dagger$ is $2V^2=6P$. It still shares anions with two of its four in-plane neighbours, which contribute $-2P$. The sum is $4P$. For an interior plane the corresponding sum is $12P-4P=8P$, and the coupling between adjacent planes is $-4P$.

A uniform $s$ amplitude then gives $4P-4P=0$ at an end and $8P-8P=0$ inside. It is an eigenvector with $G=0$, and its energy is $E_g$: the lowest level has no confinement energy. More generally, $s_j=\cos[(j-\tfrac12)\theta]$ with $\theta=r\pi/N$ satisfies the end conditions and gives
\begin{equation}
G_r=8\left(1-\cos\frac{r\pi}{N}\right),\qquad r=0,1,\ldots,N-1.
\end{equation}
For 16 cation planes the first two levels lie 0 and 0.286 eV above the edge, whereas the anion-terminated film has its first at 0.260 eV. The bulk band is identical in both. This bare termination is a counterexample, not a proposal for a real surface, but it shows that accurate bulk gaps, masses and dispersion do not by themselves determine the film levels.

\section{The model beside a real channel}

The gap and mass of A are in the rough range of InGaAs used in channels, but its $X$ and $L$ energies are several electronvolts too high, and even C remains too high at both. Neither point is a satellite minimum in this model: $X$ maximizes $G$ and $L$ is a saddle. The flat valence bands also rule out any use for holes. The comparisons of A, B and C isolate the effect of the conduction dispersion at fixed termination; they are not predictions of measured levels.

The hard wall is a serious simplification, because real barriers are finite. A one-band estimate for the 5 nm film, with well width $L=4.99$ nm, mass $m(1+\varepsilon/E_g)$ in the well and a constant mass in the barrier, lowers the first level by about 144 meV for a 0.5 eV semiconductor barrier of mass $0.075\,m_0$. For a 2.5 eV oxide barrier of mass $0.30\,m_0$ the shift is about 128 meV. The two are similar because the matching condition depends on $\sqrt{(U-\varepsilon)/m_b}$, where $U$ is the barrier height and $m_b$ its mass, and the higher barrier also has the heavier mass; with the oxide height but a mass of $0.075\,m_0$ the shift would be only about 81 meV. These values are rough. One may instead take as width the distance $Na/2=4.70$ nm between the outer anion planes, match with the velocity mass $m(1+2\varepsilon/E_g)$, or let the barrier mass decrease below the barrier edge as in a two-band model. Each variant reduces the shift, by about 10 meV for the semiconductor and by 11 to 18 meV for the oxide. Finite barriers also reduce the error of model B. In the same estimate, with the mass and $\alpha$ of B in the well, the first level lies only about 24 meV below that of A for the semiconductor barrier and 32 meV below it for the oxide, instead of 101 meV with hard walls. The size of this reduction depends on how the interface is treated: the variants above give 25 to 29 meV and 34 to 40 meV, and a tight-binding barrier built from the same orbitals gives 41 to 48 meV. The barrier must therefore be modelled as carefully as the bulk, and the hard-wall differences between the models should not be carried over to a real channel.

Two other estimated shifts for this film are smaller. Spin--orbit coupling with a splitting of 0.33 eV, at fixed band-edge mass, raises the first level by 5 meV. A gap larger by 0.07 eV on cooling, at fixed $P$, lowers the confinement energy by 14 meV. A sheet density of $5\times10^{12}$ cm$^{-2}$, spread evenly through a film of relative permittivity 14 and balanced by equal gate charges on its two sides, bends the band by about 40 meV between centre and edge, or about 57 meV if the charge follows $\sin^2(\pi z/L)$. With a single gate the same density would give a drop of about 160 meV across the film. This density also puts the Fermi energy about 0.16 eV above the first subband in a parabolic estimate at zero temperature, or 0.15 eV with the full dispersion of A, so the electrons are degenerate. With an $L$ valley 0.5 eV above $\Gamma$ in the bulk, and masses of 1.5 and $0.12\,m_0$ along and across the valley axis, the first $L$ level of the film lies near 0.59 eV above the bulk $\Gamma$ edge if the walls are hard, below the second subband of A at 0.71 eV. Finite barriers can reverse this order. In the one-band estimate above, the second subband of A falls to about 0.39 eV for the semiconductor barrier and 0.48 eV for the oxide, while the $L$ level stays above its bulk offset of 0.5 eV. For the oxide the margin is small: the variants above raise the second subband to between 0.51 and 0.53 eV, to be compared with an $L$ level near 0.56 eV for a 2.0 eV barrier of mass $0.30\,m_0$. The model omits these $L$ states in either case.

For a film of given thickness, the bulk fit should therefore be judged over the wavevectors and energies that the occupied subbands sample, starting with the mass and continuing up the band. The termination and barriers need their own justification. The numerical output lists the values for both films.

\section*{Table of computed values}
\begin{verbatim}
Rough inputs: Eg=0.750 eV, mass=0.043 m0, a=0.587 nm
hbar^2/(2m0) = 0.038100 eV nm^2; kT at 300 K = 25.85 meV
Model A: P=1.9286 eV^2, w=0.0000 eV, V=2.4054 eV
  bulk energies: Gamma=0.7500, X=5.9426, L=5.2003 eV
  bulk mass=0.0430 m0; alpha=1.3333 1/eV
Model B: P=0.9078 eV^2, w=0.1718 eV, V=1.6503 eV
  bulk energies: Gamma=0.7500, X=5.9426, L=4.9930 eV
  bulk mass=0.0800 m0; alpha=1.1676 1/eV
Model C: P=2.4308 eV^2, w=-0.6697 eV, V=2.7005 eV
  bulk energies: Gamma=0.7500, X=3.0000, L=2.8717 eV
  bulk mass=0.0430 m0; alpha=1.6806 1/eV
Film: 16 cation planes, L=4.9895 nm, k1=0.6296 1/nm
  k1 as fraction of Gamma-X distance = 0.0588
  parabolic levels above Eg for A: 0.3513, 1.4051 eV
  A: levels above Eg=0.2601, 0.7124 eV; in-plane mass=0.0735 m0
  B: levels above Eg=0.1594, 0.4887 eV; in-plane mass=0.1096 m0
  C: levels above Eg=0.2424, 0.6064 eV; in-plane mass=0.0837 m0
  B minus A: first=-100.7, second=-223.7 meV
  C minus A: first=-17.7, second=-106.0 meV
Film: 9 cation planes, L=2.9350 nm, k1=1.0704 1/nm
  k1 as fraction of Gamma-X distance = 0.1000
  parabolic levels above Eg for A: 1.0152, 4.0607 eV
  A: levels above Eg=0.5714, 1.3821 eV; in-plane mass=0.1113 m0
  B: levels above Eg=0.3814, 1.0381 eV; in-plane mass=0.1487 m0
  C: levels above Eg=0.4995, 1.0454 eV; in-plane mass=0.1430 m0
  B minus A: first=-190.0, second=-343.9 meV
  C minus A: first=-71.9, second=-336.6 meV
Thick film, 299 planes: B/A confinement ratio = 0.53793
  inverse bulk-mass ratio = 0.53750
C-A difference ratio when L doubles from 44.0 nm = 15.769
Cation-ended A, 16 planes: levels above Eg = 0.0000, 0.2861 eV
Neglected effects below: model A, L=4.989 nm, rough inputs
Semiconductor barrier 0.50 eV, mass 0.075 m0: shift=-143.7 meV
Oxide barrier 2.50 eV, mass 0.300 m0: shift=-127.9 meV
Spin-orbit splitting 0.33 eV at fixed mass: shift=4.6 meV
Cooling raises Eg by 0.07 eV at fixed P: confinement shift=-13.7 meV
L valley: bulk offset=0.50 eV, masses=1.50, 0.12 m0
  L-valley film level above Gamma edge = 0.5873 eV
Sheet density=5.0e+12 cm^-2; relative permittivity=14.0
  center-to-edge band bending=40.3 meV
  zero-temperature parabolic Fermi energy above subband=162.9 meV
\end{verbatim}
